# Convex-hull selection of surface oxygen structures and their transition potentials

## Definitions and conventions

A surface oxygen phase diagram starts from a finite list of candidate structures: clean metal, chemisorbed layers, surface oxides. Structure \(i\) has coverage \(x_i\), the number of oxygen atoms per surface metal site, and formation energy per site

\[
e_i=\frac{E_i-E_{\rm clean}-\Delta N_M E_M-N_{O,i}\,E_{{\rm O}_2}/2}{N_{\rm sites}} .
\]

\(E_i\) is the total energy of a slab with \(N_{\rm sites}\) sites on its active face, and \(E_{\rm clean}\) that of the clean slab of the same area. \(E_M\) is the bulk metal energy per atom, \(\Delta N_M\) the number of metal atoms in excess of the clean slab, and \(E_{{\rm O}_2}\) the energy of an oxygen molecule in its ground level. The clean surface has \(x=e=0\). All structures are counted per site of the same substrate, including oxides with a different density of metal atoms.

The oxygen reservoir is described by \(\Delta\mu=\mu_O-E_{{\rm O}_2}/2\). Energies are in eV. The surface is treated at zero temperature and in equilibrium with bulk metal, so \(\mu_M=E_M\).

## What is minimised

At fixed area and fixed \(\Delta\mu\), the stable structure minimises \(E_i-N_{M,i}\mu_M-N_{O,i}\mu_O\). Subtract the clean-surface value, divide by \(N_{\rm sites}\), and insert \(\mu_M=E_M\) and \(\mu_O=E_{{\rm O}_2}/2+\Delta\mu\). The reference energies combine into \(e_i\), leaving

\[
g_i(\Delta\mu)=e_i-x_i\,\Delta\mu .
\]

Each structure is a straight line in \(\Delta\mu\) with slope \(-x_i\), so a richer oxygen reservoir favours higher coverage.

The energy per oxygen atom, \(e_i/x_i\), answers a different question. It is the value of \(\Delta\mu\) at which structure \(i\) ties with the clean surface, so the structure with the lowest \(e_i/x_i\) is the first of the list to displace the clean surface. Beyond that first transition, the ranking by \(e_i/x_i\) does not decide the competition between covered structures.

## Ground states are hull vertices

Structure \(i\) beats structure \(j\) when \(e_i-x_i\Delta\mu<e_j-x_j\Delta\mu\), that is, when

\[
(x_j-x_i)\,\Delta\mu<e_j-e_i .
\]

Let \(s_{ij}=(e_j-e_i)/(x_j-x_i)\). If \(x_j>x_i\), division gives \(\Delta\mu<s_{ij}\). If \(x_j<x_i\), the divisor is negative, the inequality turns round, and \(\Delta\mu>s_{ij}\). If the coverages are equal, the lower energy wins at every \(\Delta\mu\). Among structures of distinct coverage, \(i\) is therefore the unique minimiser for

\[
L_i<\Delta\mu<R_i,\qquad
L_i=\max_{x_j<x_i}s_{ij},\quad R_i=\min_{x_j>x_i}s_{ij},
\]

with \(L=-\infty\) for the lowest coverage and \(R=+\infty\) for the highest. The interval is non-empty if and only if \(s_{ai}<s_{ib}\) for every \(a\) to the left and \(b\) to the right. Multiplying by the positive differences \(x_i-x_a\) and \(x_b-x_i\) gives

\[
(e_i-e_a)(x_b-x_i)<(e_b-e_i)(x_i-x_a).
\]

Collecting \(e_i\) on the left, where its factor is \((x_b-x_i)+(x_i-x_a)=x_b-x_a\), gives

\[
e_i<\frac{(x_b-x_i)e_a+(x_i-x_a)e_b}{x_b-x_a}.
\]

The right side is the height at \(x_i\) of the chord from \(a\) to \(b\). The point must lie strictly below every such chord, which is the condition for a vertex of the lower convex hull. A point on an edge can tie at one value of \(\Delta\mu\); a point above the hull never minimises \(g\).

For neighbouring vertices \(a\) and \(b\), convexity puts all other points on or above the extended line through them. Hence \(R_a=L_b=s_{ab}\), and the transition potential is the edge slope:

\[
\Delta\mu_{ab}=\frac{e_b-e_a}{x_b-x_a}.
\]

The vertex criterion was tested on 30 random lists of ten structures. A linear program searched for a \(\Delta\mu\) at which each structure wins by a positive margin, and the structures so found were the hull vertices in every list.

## The bulk-oxide limit

Let \(h<0\) be the formation energy of bulk oxide per oxygen atom, from bulk metal and \({\rm O}_2\). If the metal has several oxides, the lowest such value sets the limit. A thick oxide film with \(m\) further oxygen atoms per site has \(e=c+mh\) and \(x=x_0+m\), where \(c\) contains the surface and interface energies. Its grand potential is

\[
g=c-x_0\Delta\mu+m(h-\Delta\mu).
\]

For \(\Delta\mu>h\) this falls without limit as \(m\) grows, and the metal converts to oxide. Bulk oxide thus enters the hull as a ray of slope \(h\). A vertex survives if \(L_i<h\), and its range of stability ends at \(\min(R_i,h)\).

At fixed mean coverage \(x\), the lowest energy of a phase-separated surface is

\[
e_{\rm env}(x)=\min\Big(\sum_i w_ie_i+hb\Big),\quad
\sum_iw_i=1,\quad \sum_iw_ix_i+b=x,
\]

with \(w_i,b\ge0\), where \(w_i\) are area fractions and \(b\) is oxygen per site held in bulk oxide. Domain-boundary energies are neglected. The height \(e_i-e_{\rm env}(x_i)\) is the energy per site released when structure \(i\) separates into the stable phases.

## Pseudocode and cost

```
input: list of (x, e), bulk-oxide energy h
sort by x, then by e
H = empty list
for each point k in order:
    if H not empty and x[k] == x[last of H]: skip k
    while H has at least two points:
        i, j = last two points of H
        if slope(j,k) > slope(i,j) + tol: leave while
        remove j from H
    append k to H
keep H[0]
for each later vertex of H, in order:
    if slope into it >= h: stop
    keep it
transitions = slopes between kept vertices
then h = transition to bulk oxide
```

With zero tolerance, a removed point \(j\) satisfies \(s_{jk}\le s_{ij}\), so by the chord inequality it lies on or above the chord from \(i\) to \(k\). The surviving list has strictly increasing slopes and is therefore convex. Because the slopes increase, the bulk-oxide cut can stop at the first failure.

Sorting \(n\) structures costs \(O(n\log n)\). Each point is appended at most once and removed at most once, so the scan costs \(O(n)\).

Rejection is permanent. A chord that passes on or below a point remains available when more candidates are added. Acceptance is provisional, because a new structure may create a lower chord.

## Numerical stability and energy errors

Coverages should be stored as integer ratios or compared after reduction, so that equal coverages from different cells are recognised. The tolerance handles rounding and does not represent the uncertainty of the energies. If each energy is uncertain by \(\varepsilon\), a slope is uncertain by up to \(2\varepsilon/|x_j-x_i|\), which is large for close coverages.

Heights behave better. With \(h\) fixed, every mixture energy changes by at most \(\varepsilon\), because the weights sum to one. Their minimum changes by at most \(\varepsilon\) as well, and a height by at most \(2\varepsilon\). Structures within \(2\varepsilon\) of the envelope should be kept for refinement.

An error in the oxygen reference acts differently. If it adds \(d\) per oxygen atom, then \(e_i\to e_i+x_id\), and

\[
\frac{(e_b+x_bd)-(e_a+x_ad)}{x_b-x_a}=\Delta\mu_{ab}+d .
\]

All transitions shift together and the vertices do not change. The bulk-oxide cut is also unaffected if \(h\) was computed with the same reference, since then \(h\to h+d\). Mixing a measured \(h\) with computed \(e_i\) destroys this cancellation.

## A lattice gas whose full hull is known

A candidate list usually cannot prove its own completeness. The following model allows a proof for the chemisorbed layers. Oxygen occupies a triangular lattice with adsorption energy \(E_0=-1.20\) eV and pair energies \(V_1=0.20\), \(V_2=0.04\), \(V_3=-0.01\) eV for first, second and third neighbours. Put \(w=V_2=V_1/5\).

Consider every rhombus made of two adjacent nearest-neighbour triangles. It has three orientations, hence three rhombi per site. Each contains five first-neighbour pairs and one second-neighbour pair, its long diagonal. The lattice has three pairs of each kind per site, so each first-neighbour pair lies in \(3\times5/3=5\) rhombi and each second-neighbour pair in one. Giving every pair in a rhombus the energy \(w\) therefore reproduces \(V_1=5w\) and \(V_2=w\). With \(n\) occupied corners, a rhombus has energy \(wf(n)\), where \(f(n)=n(n-1)/2\).

Each site belongs to \(3\times4=12\) rhombi, so the mean of \(n\) is \(12x/3=4x\). Since \(n\) is an integer and \(f\) is convex, the mean of \(f\) is at least \(F(4x)\), where \(F\) joins the values \(f(0),\dots,f(4)\) by straight lines. There are at most \(3x\) occupied third-neighbour pairs per site, and \(V_3<0\). Hence every configuration obeys

\[
e\ge(E_0+3V_3)x+3wF(4x).
\]

Now divide the lattice into the four sublattices of the 2×2 cell and fill \(k\) of them. Each rhombus has one corner on each sublattice, so \(n=k\) throughout. Third neighbours lie on the same sublattice, so all \(3x\) pairs are present. The bound is reached:

\[
e_k=\frac{k}{4}(E_0+3V_3)+\frac{3w\,k(k-1)}{2}.
\]

Because \(k(k-1)/2-(k-1)(k-2)/2=k-1\), the slopes are

\[
\frac{e_k-e_{k-1}}{1/4}=E_0+3V_3+12w(k-1)
=-1.23+0.48(k-1)\ {\rm eV}.
\]

They increase strictly, so the chemisorbed hull has vertices at \(x=0,1/4,1/2,3/4,1\), and the transitions are at \(-1.23,-0.75,-0.27\) and \(+0.21\) eV. The proof uses \(V_2=V_1/5>0\) and \(V_3<0\); other ratios need their own argument. As a test, all configurations of 4×4, 3×3 and 6×3 periodic cells were enumerated, and none fell below this hull beyond rounding.

The √3×√3 layer at \(x=1/3\) shows why energy per atom misleads. Each atom has six second neighbours and no first or third neighbours. Sharing each pair between two atoms gives \(-1.20+3(0.04)=-1.08\) eV per atom, or \(e=-0.36\) eV/site. The 2×1 layer at \(x=1/2\) binds more weakly, at \(-0.99\) eV per atom. At \(x=1/3\), however, the hull lies at

\[
-0.3075-0.75\left(\tfrac13-\tfrac14\right)=-0.3700\ {\rm eV/site},
\]

which is 0.010 eV/site below the √3×√3 layer. That layer is rejected, while the 2×1 layer is a vertex.

## Adding a surface oxide

Add a surface oxide with \(x=0.80\), \(e=-0.84\) eV/site, and bulk oxide with \(h=-0.90\) eV per oxygen atom. The scan of the complete list runs as follows.

- When \(x=1/2\) arrives, the slope from \(x=1/3\) is \(-0.81\) eV, below the preceding \(-0.63\) eV. The √3×√3 layer is removed.
- When \(x=3/4\) arrives, the slope from \(x=2/3\) is \(-0.39\) eV, below \(-0.21\) eV. The √3×√3 vacancy layer is removed.
- When the oxide arrives, its slope from \(x=3/4\) is \((-0.84+0.5625)/0.05=-5.55\) eV, below \(-0.27\) eV. The 3/4 layer is removed.
- The slope from \(x=1/2\) is then \((-0.84+0.495)/0.30=-1.15\) eV, below \(-0.75\) eV. The 2×1 layer is removed.

The slope from the 2×2 layer to the oxide is

\[
\frac{-0.84+0.3075}{0.80-0.25}=-0.968\ {\rm eV},
\]

which exceeds \(-1.23\) eV, so the 2×2 layer remains. The full layer is a vertex of the finite list, but the slope into it is \((-0.51+0.84)/0.20=1.65\) eV. This exceeds \(h\), so bulk oxide rejects it.

The final sequence is clean surface, 2×2 layer, surface oxide, bulk oxide, with transitions at \(-1.230\), \(-0.968\) and \(-0.900\) eV. The 2×1 layer, stable in the chemisorbed list, now lies 0.055 eV/site above the envelope.

## From chemical potential to pressure

For an ideal gas of \(N\) molecules in volume \(V\), the partition function is \((Vq_{\rm int}/\lambda^3)^N/N!\), with thermal wavelength \(\lambda\). Differentiating the free energy with respect to \(N\), using Stirling's formula, gives

\[
\mu_{{\rm O}_2}-E_{{\rm O}_2}=kT\ln\frac{N\lambda^3}{Vq_{\rm int}} .
\]

Dissociative equilibrium requires \(2\mu_O=\mu_{{\rm O}_2}\), so the left side is \(2\Delta\mu\). With \(N/V=p/kT\),

\[
p=\frac{kT\,q_{\rm int}}{\lambda^3}\,e^{2\Delta\mu/kT}.
\]

At 700 K, \(kT=0.0603\) eV and \(\lambda=0.01166\) nm. The internal factor is the product of spin degeneracy, rotation and vibration, \(q_{\rm int}=3\times169.0\times1.0404=527.5\). The prefactor is then about \(2.4\times10^{13}\) Torr, and the three transitions fall at about \(5\times10^{-5}\), 0.28 and 2.7 Torr.

## Neglected effects in this example

**Configurational entropy.** At 700 K the lattice gas has no sharp step at the clean-to-2×2 potential. In a 4×4 cell without the oxide, the coverage there is 0.14, and it reaches 0.23 at \(-1.10\) eV. So small a cell cannot show a step, and its coverages are not converged: Monte Carlo sampling of 24×24 sites lowers them to about 0.13 and 0.21, and also shows smooth filling without hysteresis. The first transition is therefore the midpoint region of a gradual filling.

Entropy lowers the grand potential of the layer by some \(\delta\) per site, while the oxide is held ordered. Since \(g_{2\times2}-g_{\rm ox}=0.55(\Delta\mu-\Delta\mu_0)\), with \(\Delta\mu_0=-0.968\) eV, the oxide transition moves up by \(\delta/0.55\). Enumeration of the 4×4 cell gives 0.013 eV. This value belongs to the small cell, whose four equivalent 2×2 arrangements alone contribute \(kT\ln4/16=0.0052\) eV/site, or about 0.0095 eV in the transition. That term vanishes per site in a large ordered domain, but a large cell also admits disorder that the small one excludes, so the small-cell value cannot be carried over. For 24×24 sites the shift falls to about 0.004 eV, and the 2×2 order at this potential is only partial and weakens as the cell grows. A general bound follows from the \(2^N\) configurations of \(N\) sites: \(\delta\le kT\ln2=0.042\) eV/site, so the shift is at most 0.076 eV.

**Vibrations.** Assume three modes per oxygen atom, of 0.050 eV in the layer and 0.060 eV in the oxide. Each mode of quantum \(\epsilon\) contributes \(\epsilon/2+kT\ln(1-e^{-\epsilon/kT})\), which gives \(-0.029\) and \(+0.006\) eV per atom. The 2×2-to-oxide transition moves by

\[
\frac{0.80(0.0064)-0.25(-0.0288)}{0.55}\approx0.022\ {\rm eV},
\]

about a factor of two in pressure. The clean-to-2×2 transition moves by \(-0.029\) eV.

**Energy errors.** The surface oxide is stable over a window of only 0.068 eV. Within this window its advantage over the 2×2 layer is greatest at the upper end, \(\Delta\mu=h\), where it equals

\[
-0.3075-0.90(0.55)+0.84=0.0375\ {\rm eV/site}.
\]

Raising the oxide energy by more than this removes it from the diagram. That is 0.047 eV per oxygen atom, so an error that raises the surface oxide alone by 0.1 eV per atom would change the phase sequence. The same 0.1 eV as a common reference error would preserve the sequence but change every pressure by a factor of about 28.

**The real case.** The parameters are round numbers in the rough regime of oxygen on Pd(111), where adsorption and bulk-oxide formation energies are of order 1 eV per oxygen atom. A 2×2 layer, a thin surface oxide and bulk PdO are known phases of that system, but the pressures above belong to the model. The surface-oxide energy was chosen to give a narrow window and is not a palladium value. Real samples also break the assumption of equilibrium: oxide nucleation can be slow, and oxygen can dissolve in the metal. A metastable layer may then persist beyond its transition by an amount that the hull cannot supply.

## Polar terminations of an oxide

For an oxide slab of bulk composition \(M_aO_b\), the metal reservoir is replaced by bulk oxide, with \(a\mu_M+b\mu_O=E_{\rm bulk}\) per formula unit. Substituting \(\mu_M=(E_{\rm bulk}-b\mu_O)/a\) gives

\[
E-N_M\mu_M-N_O\mu_O=E-\frac{N_M}{a}E_{\rm bulk}-\Big(N_O-\frac ba N_M\Big)\mu_O .
\]

The coverage is replaced by the oxygen excess in parentheses, per site. It is negative for metal-rich terminations, and the hull construction is unchanged. The bulk limit is reversed: the oxide is stable against reduction to metal for \(\Delta\mu>h\), with \(h\) taken for this oxide, so a termination needs \(R_i>h\). If a lower oxide is stable, reduction to it sets in at a higher \(\Delta\mu\), and that value replaces \(h\). For a symmetric slab, energy and excess are divided between two equal faces.

The slab must be charge-compensated. An uncompensated polar slab, with opposite charges on its two faces, carries an internal field that does not average to zero over the layers. Its energy per area grows in proportion to thickness until the potential drop across the slab reaches about the band gap. Charge then moves between the faces and the growth levels off, but the energy now includes this transfer. In the range of growth no thickness-independent \(e_i\) exists, and a position on the hull has no meaning.

## Failure modes

- **Inconsistent normalisation.** Using energy per oxygen atom, or the oxide's own metal density, changes the hull.
- **Missing candidates.** The diagram is the hull of the list supplied. Here the added surface oxide removed two vertices of the chemisorbed hull, although in this example the bulk-oxide limit alone would also have excluded them.
- **Missing bulk limit.** High-coverage vertices then appear stable at potentials where the metal would oxidise.
- **Finite temperature.** A structure slightly above the hull can become stable through entropy. For structures that keep a fixed coverage, the free energy per site should replace \(e_i\) at each temperature, and the hull be rebuilt. A layer that fills gradually, like the lattice gas above at 700 K, has no fixed coverage; its grand potential as a function of \(\Delta\mu\) must be compared with the lines of the other structures.

The numerical output lists the energies, heights and slopes used here.

## Computed results

```
Isolated adsorption energy -1.20 eV per O
Pair energies V1, V2, V3: 0.20, 0.04, -0.01 eV
Surface oxide: x = 0.80, e = -0.84 eV/site
Bulk oxide formation energy -0.90 eV per O
Structure: x, e (eV/site), e/x (eV per O), height (eV/site)
  clean: 0.0000, 0.0000, none, 0.0000
  2x2: 0.2500, -0.3075, -1.2300, 0.0000
  root3: 0.3333, -0.3600, -1.0800, 0.0282
  2x1: 0.5000, -0.4950, -0.9900, 0.0545
  root3 vacancy: 0.6667, -0.5300, -0.7950, 0.1809
  2x2 vacancy: 0.7500, -0.5625, -0.7500, 0.2291
  surface oxide: 0.8000, -0.8400, -1.0500, 0.0000
  full layer: 1.0000, -0.5100, -0.5100, 0.5100
Chemisorbed hull, transition potentials (eV):
  x 0.00 to 0.25: -1.2300
  x 0.25 to 0.50: -0.7500
  x 0.50 to 0.75: -0.2700
  x 0.75 to 1.00: 0.2100
root3 height above chemisorbed hull 0.0100 eV/site
Scan of full list: added x, popped x, old slope, new slope (eV)
  0.5000, 0.3333, -0.6300, -0.8100
  0.7500, 0.6667, -0.2100, -0.3900
  0.8000, 0.7500, -0.2700, -5.5500
  0.8000, 0.5000, -0.7500, -1.1500
Last hull slope before bulk limit 1.6500 eV
Final transitions (eV) and O2 pressure at 700 K (Torr):
  clean to 2x2: -1.2300, 4.68e-05
  2x2 to surface oxide: -0.9682, 2.76e-01
  surface to bulk oxide: -0.9000, 2.65e+00
Surface-oxide window width 0.0682 eV
Energy error that removes surface oxide 0.0375 eV/site
O2 inputs: 16.0 u per atom, 0.121 nm, 0.196 eV
kT 0.06032 eV; thermal wavelength 0.01166 nm
O2 q_rot 169.0, q_vib 1.0404, q_int 527.5
Lattice-gas coverage at 700 K, 4x4 cell, no oxide:
  mu -1.4000 eV: x = 0.0282
  mu -1.2300 eV: x = 0.1411
  mu -1.1000 eV: x = 0.2288
  mu -0.9682 eV: x = 0.2602
Entropy shift of 2x2-to-oxide transition 0.0127 eV
  rigorous upper bound on shift 0.0760 eV
  kT ln2 0.0418 eV/site
  cell degeneracy kT ln4/16 0.0052 eV/site
Assumed modes: layer 0.050, oxide 0.060 eV
Vibrational free energy: -0.0288, 0.0064 eV per O
Vibrational shift of 2x2-to-oxide transition 0.0225 eV
Assumed O2 reference error 0.10 eV per O
  pressure factor 27.5
```
